# Why the Full Spin Current Vanishes in Localized Energy Eigenstates: verification in Python

```python
"""
Result under test: the spin current J = d(r_j s_k)/dt, equal to the
conventional part {v_j, s_k}/2 plus the torque dipole {r_j, tau_k}/2,
has zero expectation value in every localized energy eigenstate.
Symbols: r position, s = hbar sigma/2 spin, v velocity, tau = ds/dt torque,
a = alpha/(l0 hbar w0) Rashba strength alpha in oscillator units,
l0 = sqrt(hbar/(m w0)) dot length, w0 dot frequency.
Numerical dots use hbar = m = w0 = 1 and measure spin in hbar/2.
"""
import numpy as np
import sympy as sym
import scipy.sparse as sparse
from scipy.linalg import eigh
from scipy import constants as const

PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
ID2 = np.eye(2)


def check_operator_split():
    """Commutator of r_x s_k with H against the explicit two-part operator,
    for position-dependent coupling, fields and vector potential."""
    x, y = sym.symbols("x y", real=True)
    hb, m = sym.symbols("hbar m", positive=True)
    fn = [sym.Function(n)(x, y) for n in ("u", "w", "V", "c", "b", "A1", "A2")]
    u, w, pot, coup, zee, a1, a2 = fn
    pos, vec = (x, y), (a1, a2)
    sig = [sym.Matrix([[0, 1], [1, 0]]),
           sym.Matrix([[0, -sym.I], [sym.I, 0]]),
           sym.Matrix([[1, 0], [0, -1]])]
    lam = [[0, coup], [-coup, 0], [0, 0]]
    bfield = [0, 0, zee]
    half = sym.Rational(1, 2)

    def mom(j, f):
        return -sym.I * hb * f.diff(pos[j]) + vec[j] * f

    def hvec(i, f):
        out = bfield[i] * f
        for j in range(2):
            out += half * (mom(j, lam[i][j] * f) + lam[i][j] * mom(j, f))
        return out

    def ham(f):
        out = pot * f
        for j in range(2):
            out += mom(j, mom(j, f)) / (2 * m)
        for i in range(3):
            out += sig[i] * hvec(i, f)
        return out

    def vel_x(f):
        out = mom(0, f) / m
        for i in range(3):
            out += lam[i][0] * (sig[i] * f)
        return out

    psi = sym.Matrix([u, w])
    for k in range(3):
        l, n = (k + 1) % 3, (k + 2) % 3
        spin = hb / 2 * sig[k]

        def torque(f):
            return hvec(l, sig[n] * f) - hvec(n, sig[l] * f)
        left = (x * spin * ham(psi) - ham(x * spin * psi)) / (sym.I * hb)
        right = half * (vel_x(spin * psi) + spin * vel_x(psi))
        right += half * (x * torque(psi) + torque(x * psi))
        diff = (left - right).applyfunc(sym.expand)
        assert diff == sym.zeros(2, 1), "operator split fails"


def embed(ax, ay, spin=ID2):
    planar = sparse.kron(sparse.csr_matrix(ax), sparse.csr_matrix(ay))
    return sparse.kron(planar, sparse.csr_matrix(spin), format="csr")


def make_dot(size, rashba, dressel=0.0, zeeman=(0, 0, 0), wy=1.0,
             quartic=0.0, field_y=0.0, nstates=6):
    """Lowest states of a two-dimensional dot and its explicit operators."""
    big = size + 8
    low = np.diag(np.sqrt(np.arange(1, big)), 1)
    x = (low + low.T) / np.sqrt(2)
    p = -1j * (low - low.T) / np.sqrt(2)

    def cut(mat):
        return mat[:size, :size]
    one = np.eye(size)
    x1, x2, x4 = cut(x), cut(x @ x), cut(x @ x @ x @ x)
    p1, p2 = cut(p), cut(p @ p)
    pos = [embed(x1, one), embed(one, x1)]
    mom = [embed(p1, one), embed(one, p1)]
    sig = [embed(one, one, s) for s in PAULI]
    unit = embed(one, one)
    coup = np.array([[dressel, rashba], [-rashba, -dressel], [0, 0]])
    hvec = [coup[i, 0] * mom[0] + coup[i, 1] * mom[1] + zeeman[i] * unit
            for i in range(3)]
    ham = 0.5 * (embed(p2, one) + embed(one, p2))
    ham = ham + 0.5 * (embed(x2, one) + wy**2 * embed(one, x2))
    ham = ham + quartic * (embed(x4, one) + 2 * embed(x2, x2)
                           + embed(one, x4))
    ham = ham + field_y * pos[1]
    for i in range(3):
        ham = ham + hvec[i] @ sig[i]
    energy, states = eigh(ham.toarray(), subset_by_index=[0, nstates - 1])
    vel = [mom[j] + sum(coup[i, j] * sig[i] for i in range(3))
           for j in range(2)]
    tau = []
    for k in range(3):
        l, n = (k + 1) % 3, (k + 2) % 3
        tau.append(2 * (hvec[l] @ sig[n] - hvec[n] @ sig[l]))
    return dict(E=energy, psi=states, pos=pos, mom=mom, sig=sig,
                vel=vel, tau=tau, size=size)


def block(dot, op, count=None):
    vec = dot["psi"][:, :count]
    return vec.conj().T @ (op @ vec)


def two_parts(dot, j, k):
    v, s = dot["vel"][j], dot["sig"][k]
    r, t = dot["pos"][j], dot["tau"][k]
    return 0.5 * (v @ s + s @ v), 0.5 * (r @ t + t @ r)


def doublet_mean(dot, op):
    return np.trace(block(dot, op, 2)).real / 2


check_operator_split()

# A dot without spatial or spin symmetry: theorem and matrix elements.
generic = dict(rashba=0.8, dressel=0.3, zeeman=(0.2, 0.1, 0.3),
               quartic=0.02)
hall = []
worst_total, largest_conv, largest_rate = 0.0, 0.0, 0.0
for field in (0.0, 1.0):
    dot = make_dot(20, field_y=field, **generic)
    gap = dot["E"][:, None] - dot["E"][None, :]
    for k in range(3):
        assert np.max(np.abs(np.diag(block(dot, dot["tau"][k])))) < 1e-6
        for j in range(2):
            conv, dip = two_parts(dot, j, k)
            cmat, dmat = block(dot, conv), block(dot, dip)
            total = cmat + dmat
            dipole = block(dot, dot["pos"][j] @ dot["sig"][k])
            assert np.max(np.abs(total - 1j * gap * dipole)) < 1e-5
            worst_total = max(worst_total, np.max(np.abs(np.diag(total))))
            largest_conv = max(largest_conv, np.max(np.abs(np.diag(cmat))))
            if (j, k) == (0, 2):
                hall.append((cmat[0, 0].real, dmat[0, 0].real))
            # A superposition of two energies can carry a current.
            amp = np.zeros(6, complex)
            amp[[0, 3]] = 1 / np.sqrt(2)

            def moment(time):
                now = amp * np.exp(-1j * dot["E"] * time)
                return np.vdot(now, dipole @ now).real
            t0, dt = 0.4, 1e-3
            rate = (moment(t0 + dt) - moment(t0 - dt)) / (2 * dt)
            now = amp * np.exp(-1j * dot["E"] * t0)
            explicit = np.vdot(now, total @ now).real
            assert abs(rate - explicit) < 2e-5
            largest_rate = max(largest_rate, abs(rate))
assert worst_total < 1e-6
assert largest_conv > 1e-2 and largest_rate > 1e-2
hall_change = hall[1][0] - hall[0][0]
assert abs(hall_change) > 1e-5

# Regulated identity at finite R, f = x exp(-r^2/R^2), in the last dot.
grid_n = 70
low = np.diag(np.sqrt(np.arange(1, grid_n)), 1)
nodes, rot = np.linalg.eigh((low + low.T) / np.sqrt(2))
nb = dot["size"]


def function_matrix(values):
    return ((rot * values) @ rot.T)[:nb, :nb]


regulated = []
ground = dot["psi"][:, 0]
for radius in (2.0, 5.0, 20.0):
    bell = np.exp(-nodes**2 / radius**2)
    f_op = embed(function_matrix(nodes * bell), function_matrix(bell))
    slope = (1 - 2 * nodes**2 / radius**2) * bell
    grad = [embed(function_matrix(slope), function_matrix(bell)),
            embed(function_matrix(nodes * bell),
                  function_matrix(-2 * nodes / radius**2 * bell))]
    spun = dot["sig"][1] @ ground
    flow = 0.0
    for i in range(2):
        vi = dot["vel"][i]
        moved = 0.5 * (vi @ (grad[i] @ ground) + grad[i] @ (vi @ ground))
        flow += np.vdot(spun, moved).real
    twist = np.vdot(f_op @ ground, dot["tau"][1] @ ground).real
    assert abs(flow + twist) < 1e-6
    regulated.append((radius, flow, twist))
full_flow = block(dot, two_parts(dot, 0, 1)[0])[0, 0].real
errors = [abs(item[1] - full_flow) for item in regulated]
assert errors[2] < errors[1] and errors[2] < 0.02

# Small-coupling laws of the circular harmonic dot.
weak = make_dot(10, rashba=0.02)
weak_conv = doublet_mean(weak, two_parts(weak, 0, 1)[0])
weak_ratio = weak_conv / (-0.02**3)
assert abs(weak_ratio - 1) < 5e-3
weak_e = make_dot(10, rashba=0.1)["E"][0]
assert abs(weak_e - (1 - 0.1**2 + 0.1**4 / 2)) < 5e-6

# Example: rough typical values for a gate-defined InAs dot.
mass_ratio, alpha, level = 0.025, 20.0, 5.0       # m_e, meV nm, meV
hbar = const.hbar / const.e * 1e15                # meV ps
h2m = const.hbar**2 / (mass_ratio * const.m_e) / const.e * 1e21  # meV nm^2
length = np.sqrt(h2m / level)                     # nm
omega = level / hbar                             # 1/ps
speed = length * omega                           # nm/ps
a = alpha / (length * level)
inas = make_dot(12, rashba=a)
conv_op, dip_op = two_parts(inas, 0, 1)
kinetic = doublet_mean(inas, inas["mom"][0] @ inas["sig"][1]) * speed
conv_now = doublet_mean(inas, conv_op) * speed
dip_now = doublet_mean(inas, dip_op) * speed
pair_total = block(inas, conv_op + dip_op, 2) * speed
lz = inas["pos"][0] @ inas["mom"][1] - inas["pos"][1] @ inas["mom"][0]
lz_sz = doublet_mean(inas, lz @ inas["sig"][2])
assert np.max(np.abs(pair_total)) < 1e-8
assert abs(dip_now + a * lz_sz * speed) < 1e-8
assert abs(conv_now) > 0.1
cubic = -speed * a**3

# The same dot with Dresselhaus coupling and a ten per cent ellipse.
beta = 5.0                                       # meV nm, rough
bent = make_dot(14, rashba=a, dressel=beta / (length * level), wy=1.1)
bent_c, bent_d = [doublet_mean(bent, op) * speed for op in two_parts(bent, 0, 1)]
assert abs(bent_c + bent_d) < 1e-7

# Extended Rashba wave along x, lower branch.
wave_k = 0.1                                     # 1/nm


def wave_ham(kx):
    return h2m * kx**2 / 2 * ID2 - alpha * kx * PAULI[1]


spinor = np.linalg.eigh(wave_ham(wave_k))[1][:, 0]
wave_v = h2m * wave_k / hbar * ID2 - alpha / hbar * PAULI[1]
wave_op = 0.5 * (wave_v @ PAULI[1] + PAULI[1] @ wave_v)
wave_conv = np.vdot(spinor, wave_op @ spinor).real
dk = 1e-5
slope_e = (np.linalg.eigvalsh(wave_ham(wave_k + dk))[0]
           - np.linalg.eigvalsh(wave_ham(wave_k - dk))[0]) / (2 * dk * hbar)
wave_sy = np.vdot(spinor, PAULI[1] @ spinor).real
assert abs(wave_conv - slope_e * wave_sy) < 1e-4
for s in PAULI:
    comm = 1j / hbar * (wave_ham(wave_k) @ s - s @ wave_ham(wave_k))
    assert abs(np.vdot(spinor, comm @ spinor)) < 1e-9
assert abs(wave_conv) > 1

# Rough scales for some neglected effects; ratios are not current shifts.
temp, band_gap, well = 4.2, 400.0, 10.0          # K, meV, nm
g_abs, nuclear = 10.0, 2.0                       # 1, mT
barrier, width = 20.0, 80.0                      # meV, nm
kt = const.k * temp / const.e * 1e3
excited = 2 * np.exp(-level / kt)
nonparabolic = level / band_gap
cubic_dressel = (1 / length**2) / (np.pi / well)**2
mu_b = const.physical_constants["Bohr magneton"][0]
zeeman_nuc = g_abs * mu_b * nuclear * 1e-3 / const.e * 1e6
above = barrier - level / 2
decay = np.sqrt(2 * above / h2m)
escape = omega / (2 * np.pi) * np.exp(-2 * decay * width)
leak = escape * width
tilt = above / width * 10
assert leak < 0.01 * abs(conv_now)

U = "(hbar/2) nm/ps"
print("GENERIC DOT, oscillator units, spin in hbar/2")
print(f"Rashba {generic['rashba']}, Dresselhaus {generic['dressel']}, "
      f"quartic {generic['quartic']}")
print(f"Zeeman vector: {generic['zeeman']}")
print(f"largest conventional current, 6 states: {largest_conv:.4f}")
print(f"largest |total current|, 6 states: {worst_total:.1e}")
print(f"largest |current| at one instant, two-energy superposition, solver-set phase: {largest_rate:.4f}")
for f, (c, d) in zip((0.0, 1.0), hall):
    print(f"ground J_x^z, field_y={f}: conv {c:.6f}, dipole {d:.6f}")
print(f"field-induced change of conventional J_x^z: {hall_change:.6f}")
for rad, fl, tw in regulated:
    print(f"regulated J_x^y, field_y=1, R={rad}: flow {fl:.5f}, "
          f"torque {tw:.5f}")
print(f"unregulated conventional J_x^y, field_y=1: {full_flow:.5f}")
print("CIRCULAR DOT, weak coupling")
print(f"conventional J_x^y/(-a^3) at a=0.02: {weak_ratio:.5f}")
print(f"ground energy at a=0.1: {weak_e:.7f} hbar w0")
print("INAS-LIKE DOT, rough typical inputs")
print(f"mass {mass_ratio} m_e, alpha {alpha} meV nm, hbar w0 {level} meV")
print(f"dot length l0: {length:.2f} nm")
print(f"frequency w0: {omega:.3f} rad/ps")
print(f"speed l0 w0: {speed:.1f} nm/ps")
print(f"dimensionless coupling a: {a:.4f}")
print(f"kinetic piece <p_x sigma_y>/m: {kinetic:.4f} {U}")
print(f"spin-orbit piece -alpha/hbar: {-alpha / hbar:.4f} {U}")
print(f"conventional J_x^y: {conv_now:.4f} {U}")
print(f"torque dipole: {dip_now:.4f} {U}")
print(f"largest |total| in doublet: {np.max(np.abs(pair_total)):.1e} {U}")
print(f"cubic estimate of conventional part: {cubic:.4f} {U}")
print(f"<L_z sigma_z>: {lz_sz:.5f} hbar")
print(f"with beta={beta} meV nm, w_y/w_x=1.1: conv {bent_c:.4f} {U}")
print(f"same dot: torque dipole {bent_d:.4f} {U}")
print(f"plane wave k={wave_k} /nm: conventional {wave_conv:.1f} {U}")
print("NEGLECTED EFFECTS, rough scales; ratios are not current shifts")
print(f"kT at {temp} K: {kt:.3f} meV; excited/ground weight {excited:.1e}")
print(f"in-plane nonparabolicity scale hbar w0/gap, well confinement left out (gap {band_gap} meV): {nonparabolic:.4f}")
print(f"cubic/linear Dresselhaus at k = inverse dot length, {well} nm well: {cubic_dressel:.4f}")
print(f"nuclear field {nuclear} mT, |g|={g_abs}: {zeeman_nuc:.2f} ueV")
print(f"barrier {barrier} meV high, {width} nm wide")
print(f"escape rate estimate with the band-edge mass: {escape * 1e12:.2e} 1/s")
print(f"leakage spin current estimate with the band-edge mass: {leak:.1e} {U}")
print(f"field that lowers the barrier's outer edge to the electron's energy: {tilt:.2f} kV/cm")
print("PASS")
```

It prints:

```
GENERIC DOT, oscillator units, spin in hbar/2
Rashba 0.8, Dresselhaus 0.3, quartic 0.02
Zeeman vector: (0.2, 0.1, 0.3)
largest conventional current, 6 states: 0.3567
largest |total current|, 6 states: 1.6e-08
largest |current| at one instant, two-energy superposition, solver-set phase: 0.3713
ground J_x^z, field_y=0.0: conv -0.032766, dipole 0.032766
ground J_x^z, field_y=1.0: conv -0.030132, dipole 0.030132
field-induced change of conventional J_x^z: 0.002633
regulated J_x^y, field_y=1, R=2.0: flow -0.20228, torque 0.20228
regulated J_x^y, field_y=1, R=5.0: flow -0.30297, torque 0.30297
regulated J_x^y, field_y=1, R=20.0: flow -0.32807, torque 0.32807
unregulated conventional J_x^y, field_y=1: -0.32984
CIRCULAR DOT, weak coupling
conventional J_x^y/(-a^3) at a=0.02: 0.99920
ground energy at a=0.1: 0.9900493 hbar w0
INAS-LIKE DOT, rough typical inputs
mass 0.025 m_e, alpha 20.0 meV nm, hbar w0 5.0 meV
dot length l0: 24.69 nm
frequency w0: 7.596 rad/ps
speed l0 w0: 187.6 nm/ps
dimensionless coupling a: 0.1620
kinetic piece <p_x sigma_y>/m: 29.6274 (hbar/2) nm/ps
spin-orbit piece -alpha/hbar: -30.3853 (hbar/2) nm/ps
conventional J_x^y: -0.7579 (hbar/2) nm/ps
torque dipole: 0.7579 (hbar/2) nm/ps
largest |total| in doublet: 4.7e-14 (hbar/2) nm/ps
cubic estimate of conventional part: -0.7975 (hbar/2) nm/ps
<L_z sigma_z>: -0.02494 hbar
with beta=5.0 meV nm, w_y/w_x=1.1: conv -0.6774 (hbar/2) nm/ps
same dot: torque dipole 0.6774 (hbar/2) nm/ps
plane wave k=0.1 /nm: conventional 432.7 (hbar/2) nm/ps
NEGLECTED EFFECTS, rough scales; ratios are not current shifts
kT at 4.2 K: 0.362 meV; excited/ground weight 2.0e-06
in-plane nonparabolicity scale hbar w0/gap, well confinement left out (gap 400.0 meV): 0.0125
cubic/linear Dresselhaus at k = inverse dot length, 10.0 nm well: 0.0166
nuclear field 2.0 mT, |g|=10.0: 1.16 ueV
barrier 20.0 meV high, 80.0 nm wide
escape rate estimate with the band-edge mass: 4.33e+04 1/s
leakage spin current estimate with the band-edge mass: 3.5e-06 (hbar/2) nm/ps
field that lowers the barrier's outer edge to the electron's energy: 2.19 kV/cm
PASS
```
